\section*{Debye powder patterns of hafnia nanocrystals from binned pair distances}

\section{The result}

The powder pattern of a finite crystal can be computed from its pair distances. Collecting them in narrow bins costs little accuracy if each bin remembers more than its count. For species $a,b$ with form factors $f_a,f_b$,
\begin{equation}
I(q)=\sum_a N_a|f_a|^2+2\sum_{a\le b}\mathrm{Re}(f_af_b^*)\,D_{ab}(q),\qquad
D_{ab}\simeq\sum_k\Big[H_k\,j_0(q\bar r_k)+\tfrac12q^2M_k\,j_0''(q\bar r_k)\Big].
\label{main}
\end{equation}
Here $j_0(x)=\sin x/x$ and $q=4\pi\sin\theta/\lambda$, with $2\theta$ the scattering angle. Bin $k$ holds $H_k$ unordered pairs of mean distance $\bar r_k$, and $M_k=\sum(r-\bar r_k)^2$. The number of atoms of species $a$ is $N_a$. Intensity is in units of the scattering by one electron, without the polarization factor.

For a 4 nm hafnia sphere and bins 0.002 nm wide, this rule differs from the direct double sum by at most $1.7\times10^{-7}$ of the largest directly computed intensity, over 31 angles. It uses 4321 occupied bins in place of 4.6 million pairs.

\section{One pair, then three atoms by hand}

Assume single, elastic scattering, spherical atoms, and all orientations equally likely. The amplitude is $\sum_i f_i e^{i\mathbf q\cdot\mathbf r_i}$. Its squared modulus is a double sum with phases $e^{i\mathbf q\cdot(\mathbf r_i-\mathbf r_j)}$. For a pair at distance $r$, let $\mu$ be the cosine of the angle between $\mathbf q$ and the pair vector. Equal likelihood of directions means that $\mu$ is uniform on $[-1,1]$:
\begin{equation}
\frac12\int_{-1}^{1}e^{iqr\mu}\,d\mu=\frac{e^{iqr}-e^{-iqr}}{2iqr}=\frac{\sin qr}{qr}=j_0(qr).
\end{equation}
Terms with $i=j$ give $|f_i|^2$. Each unordered pair occurs twice, as $f_if_j^*$ and its conjugate, which gives $2\,\mathrm{Re}(f_if_j^*)j_0(qr)$. This is the Debye scattering equation, and grouping by species gives the first part of (\ref{main}).

Take three equal atoms on a line at $0$, $s-d$ and $2s$. Their distances are $s-d$, $s+d$ and $2s$, so
\begin{equation}
I/f^2=3+2\big[j_0(q(s-d))+j_0(q(s+d))\big]+2j_0(2qs).
\end{equation}
Choose $qs=\pi$, so that the last term vanishes, and write $\epsilon=qd$. Since $\sin(\pi\mp\epsilon)=\pm\sin\epsilon$, the bracket is
\begin{equation}
B=\frac{\sin\epsilon}{\pi-\epsilon}-\frac{\sin\epsilon}{\pi+\epsilon}
=\frac{2\epsilon\sin\epsilon}{\pi^2-\epsilon^2}.
\end{equation}
For $\epsilon=0.1$ this is $B=0.002025$. Now put the two near-equal distances in one bin and keep $2s$ as it is.

\emph{Centre rule.} Store the count 2 and place both pairs at the bin centre $s+c$. With $qc=0.05$, the bracket becomes
\begin{equation}
2j_0(\pi+0.05)=-\frac{2\sin0.05}{\pi+0.05}=-0.0313 .
\end{equation}
The error is of first order in the offset $c$.

\emph{Centroid rule.} Store the mean distance too, here $s$. The bracket becomes $2j_0(\pi)=0$. The first-order error is gone, but the spread of the two distances is lost.

\emph{Moment rule.} Store also $M=d^2+d^2=2d^2$. Differentiating $j_0$ gives
\begin{equation}
j_0'=\frac{\cos x}{x}-\frac{\sin x}{x^2},\qquad
j_0''=-\frac{\sin x}{x}-\frac{2\cos x}{x^2}+\frac{2\sin x}{x^3},
\end{equation}
so $j_0''(\pi)=2/\pi^2$. The added term is $\frac12q^2(2d^2)(2/\pi^2)=2\epsilon^2/\pi^2=0.002026$, against the true 0.002025. In this symmetric bin the third-order error cancels; in general it does not.

\section{Guaranteed errors for any set of distances}

Let $g(r)=j_0(qr)$. In a bin of width $\Delta$, a pair lies within $\Delta/2$ of the centre, and within $\Delta$ of the mean. Expanding about the mean,
\begin{equation}
g(r)=g(\bar r)+(r-\bar r)g'(\bar r)+\tfrac12(r-\bar r)^2g''(\bar r)+\tfrac16(r-\bar r)^3g'''(\xi),
\end{equation}
with $\xi$ between $r$ and $\bar r$. Summed over the bin, the linear term vanishes by the definition of the mean, and the quadratic term is $\frac12M_kg''(\bar r_k)$. This is the moment rule.

To bound what is dropped, write $j_0(x)=\int_0^1\cos(xt)\,dt$. Differentiating $n$ times brings down $t^n$ and leaves a sine or cosine, so
\begin{equation}
|j_0^{(n)}(x)|\le\int_0^1t^n\,dt=\frac1{n+1}.
\end{equation}
These limits ignore the decay at large $x$. The explicit derivatives, multiplied by $x$, have the form $A\sin x+B\cos x$, which is at most $\sqrt{A^2+B^2}$. For the first three derivatives, $A^2+B^2$ is
\begin{align}
n=1:&\quad 1+1/x^2,\\
n=2:&\quad (1-2/x^2)^2+4/x^2=1+4/x^4,\\
n=3:&\quad (1-6/x^2)^2+(3/x-6/x^3)^2=1-3/x^2+36/x^6 .
\end{align}
For $x\le n+1$ the integral bound gives $x|j_0^{(n)}|\le1$. For larger $x$ the square roots are below $\sqrt{5/4}<1.12$, $\sqrt{85/81}<1.025$ and 1 respectively; the last holds because $36/x^6<3/x^2$ when $x>4$.

Since $g^{(n)}(r)=q^nj_0^{(n)}(qr)$, every distance above the lower bin edge $r_{\rm lo}$ obeys
\begin{equation}
|g'|\le\min\!\Big(\frac q2,\frac{1.12}{r_{\rm lo}}\Big),\quad
|g''|\le\min\!\Big(\frac{q^2}3,\frac{1.025q}{r_{\rm lo}}\Big),\quad
|g'''|\le\min\!\Big(\frac{q^3}4,\frac{q^2}{r_{\rm lo}}\Big).
\end{equation}
Call these three limits $G_1,G_2,G_3$. The centre rule errs by at most $\frac\Delta2G_1$ per pair, and the centroid rule by at most $\frac12M_kG_2$ per bin. For the moment rule, $\sum|r-\bar r_k|^3\le\Delta M_k$, so its error is at most $\frac16\Delta M_kG_3$ per bin. The factor 2 in the Debye equation then gives, for positive real form factors,
\begin{equation}
|\delta I|\le\sum_{a\le b}f_af_b\sum_k
\begin{cases}
H_k\Delta\,G_1&\text{centre},\\
M_kG_2&\text{centroid},\\
\frac13\Delta M_kG_3&\text{moment}.
\end{cases}
\label{bound}
\end{equation}
Because $M_k\le H_k\Delta^2$, the bounds are of order $\Delta$, $\Delta^2$ and $\Delta^3$. They are ceilings and do not promise that the actual error follows these powers.

\section{The algorithm}

\begin{enumerate}
\item Generate the atoms, and form each unordered distance once for every species pair.
\item Assign $k=\lfloor r/\Delta\rfloor$. Accumulate $H_k$ and $\sum r$, and divide to get $\bar r_k$.
\item Pass through the distances again to accumulate $M_k$. The second pass avoids subtracting two nearly equal sums of squares.
\item For each $q$, evaluate (\ref{main}) over occupied bins, with the self terms $N_a|f_a|^2$ kept separate.
\item Evaluate (\ref{bound}). If it exceeds the error allowed, reduce $\Delta$.
\item At a few angles, compute the direct sum over all pairs as a check on the implementation.
\end{enumerate}

Two limits show what binning preserves and what it can spoil. As $q\to0$, $j_0\to1$ and the moment correction vanishes as $q^2$. Every rule then returns $I=|\sum_i f_i|^2$, because counts are conserved.

At large $q$ the centre rule produces a false copy. With $r_k=(k+\frac12)\Delta$ and $q'=2\pi/\Delta-q$,
\begin{equation}
\sin(q'r_k)=\sin(2\pi k+\pi-qr_k)=\sin(qr_k).
\end{equation}
Thus $q'D(q')=qD(q)$: the binned pair sum, multiplied by $q$, is mirrored about $q=\pi/\Delta$. The copy in $D$ itself is weaker by the factor $q/q'$. For $\Delta=0.02$ nm the mirror lies near 157 nm$^{-1}$, far above the largest $q$ used here, 43.8 nm$^{-1}$.

\section{Why a wide bin damps the pattern}

The bin grid may start anywhere. If the centre rule is averaged over all origins, the assigned centre is uniform within $\Delta/2$ of the true distance. The mean contribution of a pair is therefore
\begin{equation}
\frac1\Delta\int_{r-\Delta/2}^{r+\Delta/2}\frac{\sin qr'}{qr'}\,dr'
=\frac{\mathrm{Si}(q(r+\Delta/2))-\mathrm{Si}(q(r-\Delta/2))}{q\Delta},
\label{si}
\end{equation}
where $\mathrm{Si}(x)=\int_0^xj_0(t)\,dt$. If $\Delta\ll r$ and $qr\gg1$, the denominator $r'$ may be replaced by $r$. The second condition is needed because the variation of $1/r'$ also contributes at order $\Delta^2$, smaller by a factor of order $1/(qr)$. Integrating the sine gives
\begin{equation}
\frac{\cos(qr-q\Delta/2)-\cos(qr+q\Delta/2)}{q^2r\Delta}
=j_0(qr)\,\frac{\sin(q\Delta/2)}{q\Delta/2}
\simeq j_0(qr)\Big(1-\frac{q^2\Delta^2}{24}\Big).
\end{equation}
Thus, to leading order, the pair part is damped and the self part is not.

For $\Delta=0.02$ nm, the predicted damping changes the intensity by at most 0.77\% of the largest direct intensity. An average over 256 origins misses this prediction by at most 0.05\% of the same reference, and the form (\ref{si}) by 0.02\%. With only 8 origins the miss is 0.65\%, almost as large as the effect. The reason is that $m$ equally spaced origins leave each pair a mean offset of up to $\Delta/(2m)$. A single histogram has larger offsets still, so for the discrete distances of this undisplaced crystal its centre-rule error cannot be repaired by dividing out the damping factor. When displacements smear the distances across the bins, the offsets largely cancel and the division does help: with random displacements of 0.007 or 0.02 nm rms per axis it lowers the error from 0.6--0.7\% to about 0.2\%.

\section{A 4 nm hafnia crystal}

The model is a sphere cut from polar orthorhombic HfO$_2$, space group $Pca2_1$, with cell edges set to 0.524, 0.501 and 0.505 nm as inputs of the model. In fractions of the edges, Hf is at $(0.03,0.27,0.25)$ and O at $(0.36,0.07,0.11)$ and $(0.23,0.54,0)$. The equivalent positions are $(x,y,z)$, $(-x,-y,z+\frac12)$, $(x+\frac12,-y,z)$ and $(\frac12-x,y,z+\frac12)$. The sphere is centred on the cell origin.

An Hf atom near the centre has seven O neighbours at 0.205 to 0.224 nm. The cut keeps 1022 Hf and 2019 O atoms. The ratio O/Hf is 1.976, not 2, because the surface was not adjusted for composition.

The form factors use the Molière model, in which the nuclear potential is screened by
\begin{equation}
\phi(r)=\sum_i\alpha_ie^{-b_ir},\qquad b_i=\beta_i/a,\qquad a=0.8853\,a_0Z^{-1/3},
\end{equation}
with $a_0$ the Bohr radius, $\alpha=(0.10,0.55,0.35)$ and $\beta=(6,1.2,0.3)$. Poisson's equation gives the electron density $\rho=Z\phi''/(4\pi r)$. Averaging its phase over directions as before,
\begin{equation}
f=\int_0^\infty4\pi r^2\rho\,\frac{\sin qr}{qr}\,dr
=\frac Zq\sum_i\alpha_ib_i^2\int_0^\infty e^{-b_ir}\sin qr\,dr
=Z\sum_i\frac{\alpha_ib_i^2}{b_i^2+q^2},
\end{equation}
since the last integral is $q/(b_i^2+q^2)$. At $q=0$ this returns $Z$.

The wavelength is 0.154 nm, close to copper K-alpha. Of the 31 angles from 20 to 65 degrees, the largest direct intensity falls at $2\theta=30.5^\circ$, where
\begin{equation}
q=\frac{4\pi\sin15.25^\circ}{0.154\ \mathrm{nm}}=21.46\ \mathrm{nm}^{-1},\qquad f_{\rm Hf}=60.53,\quad f_{\rm O}=5.273 .
\end{equation}
The pair sums are $1939.4$ for Hf--Hf, $-939.3$ for Hf--O and $-663.3$ for O--O. Hence
\begin{align}
I&=60.53^2(1022+2\times1939.4)+2(60.53)(5.273)(-939.3)\nonumber\\
&\quad+5.273^2(2019-2\times663.3)\nonumber\\
&\simeq(17.96-0.60+0.02)\times10^6=1.74\times10^7 .
\end{align}
Hafnium dominates, and interference with oxygen lowers this peak by about 3\%.

The largest binning errors over the 31 angles, relative to this intensity, are:
\begin{center}
\begin{tabular}{cccc}
$\Delta$ (nm)&centre&centroid&moment\\
0.020&$4.4\times10^{-2}$&$7.9\times10^{-3}$&$3.8\times10^{-4}$\\
0.005&$9.3\times10^{-3}$&$2.3\times10^{-4}$&$2.7\times10^{-6}$\\
0.002&$5.0\times10^{-3}$&$2.1\times10^{-5}$&$1.7\times10^{-7}$
\end{tabular}
\end{center}
At 0.002 nm the corresponding bounds are 0.24, $2.8\times10^{-4}$ and $8.0\times10^{-6}$. All three add the worst case of every bin, without cancellation, and lie well above the actual errors. The first is too large to be useful. The other two are strict enough to choose a bin width without any direct sum.

From 0.002 to 0.001 nm the centroid bound falls by a factor of 6.3, not 4. Apart from small changes in $r_{\rm lo}$, that bound is a fixed weighted sum of the $M_k$. The spread within bins therefore shrinks faster than $\Delta^2$ here, which is possible because the distances of a crystal are discrete.

\section{A second route through reciprocal space}

The crystal can also be described by reciprocal vectors $\mathbf G$. Let $F_{\mathbf G}=\sum_{\rm cell}f_je^{i\mathbf G\cdot\mathbf r_j}$, with form factors taken at $q$, and let $V_c$ be the cell volume. A smooth sphere of radius $R$ and volume $V$ has the transform
\begin{equation}
S(k)=3V\,\frac{\sin kR-kR\cos kR}{(kR)^3},
\end{equation}
and the amplitude is approximately $V_c^{-1}\sum_{\mathbf G}F_{\mathbf G}S(|\mathbf q-\mathbf G|)$. To average $S^2$ over directions, use $k^2=q^2+G^2-2qG\mu$, so that $|d\mu|=k\,dk/(qG)$. Without interference between different $\mathbf G$, each nonzero vector contributes
\begin{equation}
\frac{|F_{\mathbf G}|^2}{V_c^2}\,\frac1{2qG}\int_{|q-G|}^{q+G}S^2(k)\,k\,dk,
\end{equation}
and $\mathbf G=0$ contributes $|F_0|^2S^2(q)/V_c^2$.

For the (111) peak this gives $30.285^\circ$ and a full width at half maximum of $2.574^\circ$. The binned Debye pattern gives $30.286^\circ$ and $2.568^\circ$. The reciprocal-space height is 1.7\% below the Debye height, and the norm of the difference between the whole patterns is 1.6\% of the norm of the Debye pattern. Most of the height difference follows the atom count: the sphere holds 1022 Hf atoms, while its volume corresponds to 1011, and a height growing as $R^4\propto N^{4/3}$ gives 1.4\% for this excess. These digits depend on where the sphere is centred. Three other centres keep 999 to 1010 Hf atoms and give widths of $2.578^\circ$ to $2.587^\circ$ and Debye heights between 1.5\% below the reciprocal-space value and equal to it, while the position moves by no more than $0.003^\circ$.

Bragg's law with the (111) spacing of 0.2943 nm gives $30.337^\circ$, so the peak of the small crystal lies $0.05^\circ$ lower. The factor $f^2/q$ falls with $q$ and tilts a broad peak in this direction; overlap with neighbouring peaks was not separated from it. The width gives a Scherrer size, with the constant 0.9, of
\begin{equation}
L=\frac{0.9\times0.154\ \mathrm{nm}}{(2.568\,\pi/180)\cos15.14^\circ}=3.20\ \mathrm{nm}.
\end{equation}
The sphere's diameter is 4 nm. Recovering it from this width would need a constant of 1.12. The reciprocal-space route, which uses no distance bins, gives nearly the same width, so the 20\% deficit comes from the constant and the definition of size, not from binning.

\section{What a real film changes}

Thermal motion can be added without new distances. Let atoms move independently, with Gaussian displacements of rms $u$ along each axis. The difference of two displacements has variance $2u^2$ per axis, so the mean phase factor of a pair is $e^{-q^2(2u^2)/2}=e^{-q^2u^2}$. It multiplies $D_{ab}$ and leaves the self terms alone. For $u=0.02$ nm it predicts a 13\% loss of peak height. In one run, the mean of three randomly displaced crystals agrees with the predicted pattern within 0.42\% of the undisplaced peak height; with other random draws the difference can reach about 1\%.

The table changes one ingredient at a time. It gives the (111) height relative to the basic model, and the highest point between 48 and 53 degrees relative to (111).
\begin{center}
\begin{tabular}{lcc}
change&(111) height&ratio\\
basic model&1.000&0.423\\
thermal, $u=0.007$ nm&0.983&0.415\\
anomalous Hf, $-6+5i$ electrons&0.816&0.419\\
Hartree--Fock O atom&0.995&0.430\\
polarization factor&0.873&0.341\\
surface disorder&0.953&0.407
\end{tabular}
\end{center}
The displacements and the anomalous correction are rough inputs. Surface disorder means 0.02 nm rms per axis in the outer 0.3 nm, which holds 39\% of the atoms. Its row comes from one random draw, and another draw can change the height by nearly 0.01 and the ratio by a few thousandths. Each change to the (111) height is far larger than the $2\times10^{-5}$ error of the centroid rule at 0.002 nm, found above for the undisplaced crystal. With displaced atoms the distances are no longer discrete, and that error can be a few times larger, still far below these changes. For this crystal and angular range, finer bins would not make the prediction more realistic.

A real film may contain many crystal grains, which can be strained, vary in size and have preferred orientations. A uniform expansion of 0.5\% moves the (111) peak by $-0.15^\circ$, three times its offset from Bragg's law. Preferred orientation breaks the uniform average behind $j_0$ and can change relative peak heights by an amount not estimated here. Other phases, instrument broadening and refraction at grazing incidence are also left out.

The Hf form factor remains a model. Against Hartree--Fock free atoms, the Molière form deviates by up to 14\% for O and 5.5\% for Kr over this range of $q$. The krypton comparison tests a heavier atom but does not certify hafnium, where relativistic and bonding effects are also missing. The Molière Hf factor lies about 2 to 6\% below the tabulated free-atom fit of the International Tables over this range. Using that fit raises the (111) height by about 8\% and the ratio from 0.423 to about 0.44, but moves the peak by only $0.004^\circ$. Absolute and relative heights therefore deserve less trust than peak positions. The numerical output below gives the remaining bin widths and bounds.

\section*{Table of computed values}
\begin{verbatim}
cell edges a, b, c (nm): 0.524 0.501 0.505
diameter 4.0 nm; wavelength 0.154 nm
atoms: Hf 1022, O 2019; O/Hf ratio 1.976
Hf expected from sphere volume: 1011.1
Hf coordination 7; bonds 0.205 to 0.224 nm
unordered pairs: 4622320; distinct distances by species: 29298
q range: 14.17 to 43.84 1/nm; direct angles 31
orientation-average relative error: 1.2e-14
largest direct I: 1.73732e+07 electrons^2 at 30.5 deg
there: q 21.463 1/nm, f_Hf 60.53, f_O 5.273 electrons
there: pair sums HfHf, HfO, OO: 1939.4 -939.3 -663.3
max error / largest direct I: width nm, bins, centre, centroid, moment
  0.020    545 4.39e-02 7.90e-03 3.82e-04
  0.010   1048 2.12e-02 1.79e-03 3.74e-05
  0.005   1988 9.26e-03 2.29e-04 2.73e-06
  0.002   4321 4.97e-03 2.06e-05 1.68e-07
  0.001   7329 2.71e-03 3.06e-06 9.07e-09
max guaranteed bound / largest direct I: same columns, no bins
  0.020 2.44e+00 6.39e-02 1.82e-02
  0.010 1.21e+00 1.46e-02 2.08e-03
  0.005 6.06e-01 2.64e-03 1.88e-04
  0.002 2.42e-01 2.81e-04 8.01e-06
  0.001 1.21e-01 4.46e-05 6.36e-07
origin mean, width 0.02 nm: predicted max change 7.68e-03
miss of damping factor: 8 origins 6.51e-03, 256 origins 5.30e-04
miss of exact sine-integral mean, 256 origins: 1.70e-04
fine pattern: moment rule, width 0.002 nm, 901 angles
(111) spacing 0.2943 nm; Bragg angle 30.337 deg
Debye (111): 30.286 deg, FWHM 2.568 deg, I 1.7704e+07 el^2
reciprocal: 30.285 deg, FWHM 2.574 deg, I 1.7397e+07 el^2
whole-pattern relative norm difference: 0.0157
Scherrer size with K=0.9: 3.203 nm
random 0.02 nm displacements: predicted peak loss 13.05 %
miss of exp(-q^2 u^2), mean of 3: 0.42 % of peak
Moliere vs Hartree-Fock max deviation: O 14.2 %, Kr 5.5 %
rough inputs: thermal u 0.007 nm; Hf f' -6.0, f'' 5.0 electrons
surface shell 0.3 nm, rms 0.02 nm per axis, atom share 39.3 %
effect: (111) height / basic, ratio of 48-53 deg maximum to (111)
  basic model: 1.0000, 0.4233
  thermal motion: 0.9827, 0.4153
  anomalous Hf: 0.8160, 0.4186
  Hartree-Fock O: 0.9948, 0.4300
  polarization: 0.8727, 0.3406
  surface disorder: 0.9530, 0.4066
lattice expansion 0.5 %: (111) shift -0.154 deg
\end{verbatim}
